# Why random crystallization time mixes nucleation and growth energies: verification in Python

```python
"""
Result under test: with steady random nucleation and three-dimensional growth,
the time to a fixed crystalline fraction has activation energy (E_I + 3 E_u)/4.
E_I, E_u : apparent activation energies of nucleation rate and growth speed (eV)
I, u     : nucleation rate (nm^-3 s^-1) and growth speed (nm/s)
tau      : time at which the fraction is 1 - 1/e, tau = (3/(pi I u^3))^(1/4),
           in a film much thicker than its grains
Parameters are round values in the rough regime of amorphous Ge near 700 K.
The simulation uses only random nuclei and straight-line growth, not tau.
"""
import numpy as np
from scipy.constants import k, e
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import brentq
from scipy.special import gamma

K_EV = k / e
E_I, E_U = 4.2, 2.2
T_REF = 700.0
I_REF, U_REF = 1e-9, 1.0
THICKNESS = 1000.0
BOX = 1400.0
rng = np.random.default_rng(20)


def beta(T):
    return 1 / (K_EV * T)


def arrhenius(reference, energy, T):
    return reference * np.exp(-energy * (beta(T) - beta(T_REF)))


def nucleation(T):
    return arrhenius(I_REF, E_I, T)


def growth(T):
    return arrhenius(U_REF, E_U, T)


def tau_formula(T):
    return (3 / (np.pi * nucleation(T) * growth(T)**3))**0.25


def half_formula(T):
    return tau_formula(T) * np.log(2)**0.25


def slope(time_cold, time_hot, T_cold, T_hot):
    return np.log(time_cold / time_hot) / (beta(T_cold) - beta(T_hot))


def arrivals(sites, births, points, speed):
    """Time at which each nucleus would reach each point in a periodic box."""
    squared = np.zeros((len(sites), len(points)))
    for axis in range(3):
        d = sites[:, axis, None] - points[None, :, axis]
        d -= BOX * np.rint(d / BOX)
        squared += d * d
    return births[:, None] + np.sqrt(squared) / speed


def simulated_half_time(rate, speed, runs=24, n_points=300):
    """Median crystallization time of random points, nuclei added in time."""
    collected, windows = [], []
    for _ in range(runs):
        points = rng.random((n_points, 3)) * BOX
        first = np.full(n_points, np.inf)
        start, end = 0.0, 10.0
        while True:
            number = rng.poisson(rate * BOX**3 * (end - start))
            if number:
                sites = rng.random((number, 3)) * BOX
                births = rng.uniform(start, end, number)
                new = arrivals(sites, births, points, speed).min(axis=0)
                first = np.minimum(first, new)
            if np.mean(first < end) > 0.55:
                break
            start, end = end, 2 * end
        collected.append(first)
        windows.append(end)
    median = np.median(np.concatenate(collected))
    assert median < min(windows)       # later nuclei cannot alter the median
    assert median * speed < BOX / 2    # no grain meets its periodic image
    return median


def fixed_nuclei_half_time(speed, density=1e-7, runs=24, n_points=300):
    """Same geometry, but all nuclei are present at time zero."""
    collected = []
    for _ in range(runs):
        number = rng.poisson(density * BOX**3)
        sites = rng.random((number, 3)) * BOX
        points = rng.random((n_points, 3)) * BOX
        reach = arrivals(sites, np.zeros(number), points, speed)
        collected.append(reach.min(axis=0))
    return np.median(np.concatenate(collected))


# Transformed fraction, fictitious nuclei and grain density at T_REF
tau = tau_formula(T_REF)
half = half_formula(T_REF)
window = 400.0
all_times, grain_counts = [], []
for _ in range(16):
    number = rng.poisson(I_REF * BOX**3 * window)
    births = np.sort(rng.uniform(0, window, number))
    sites = rng.random((number, 3)) * BOX
    points = rng.random((500, 3)) * BOX
    reach = arrivals(sites, births, points, U_REF)
    mutual = arrivals(sites, births, sites, U_REF)
    covered = np.full(number, np.inf)
    real = np.zeros(number, dtype=bool)
    for j in range(number):
        if covered[j] > births[j]:
            real[j] = True
            covered = np.minimum(covered, mutual[j])
    with_all = reach.min(axis=0)
    with_real = reach[real].min(axis=0)
    assert np.allclose(with_all, with_real, rtol=1e-10)
    assert with_all.max() < window
    all_times.append(with_all)
    grain_counts.append(real.sum())
all_times = np.concatenate(all_times)
check_times = np.array([100.0, 150.0, 200.0])
fraction_sim = np.array([np.mean(all_times < t) for t in check_times])
fraction_formula = 1 - np.exp(-np.pi / 3 * I_REF * U_REF**3 * check_times**4)
# statistical scatter is about 0.01
assert np.max(np.abs(fraction_sim - fraction_formula)) < 0.035
density_sim = np.mean(grain_counts) / BOX**3
density = I_REF * tau * gamma(1.25)
assert abs(density_sim / density - 1) < 0.05

# Activation energies from simulated times; scatter is about 0.01 eV
T_COLD, T_HOT = 670.0, 730.0
E_TIME = (E_I + 3 * E_U) / 4
cold = simulated_half_time(nucleation(T_COLD), growth(T_COLD))
hot = simulated_half_time(nucleation(T_HOT), growth(T_HOT))
energy_sim = slope(cold, hot, T_COLD, T_HOT)
assert abs(energy_sim - E_TIME) < 0.05

part_nucleation = slope(simulated_half_time(nucleation(T_COLD), U_REF),
                        simulated_half_time(nucleation(T_HOT), U_REF),
                        T_COLD, T_HOT)
part_growth = slope(simulated_half_time(I_REF, growth(T_COLD)),
                    simulated_half_time(I_REF, growth(T_HOT)),
                    T_COLD, T_HOT)
assert abs(part_nucleation - E_I / 4) < 0.06
assert abs(part_growth - 3 * E_U / 4) < 0.06

energy_fixed = slope(fixed_nuclei_half_time(growth(T_COLD)),
                     fixed_nuclei_half_time(growth(T_HOT)), T_COLD, T_HOT)
assert abs(energy_fixed - E_U) < 0.05

# An epitaxial front with the growth energy E_U, if a seed were present
FRONT_REF = 10.0


def front_speed(T):
    return arrhenius(FRONT_REF, E_U, T)


energy_reach = slope(front_speed(T_COLD) * cold, front_speed(T_HOT) * hot,
                     T_COLD, T_HOT)
assert abs(energy_reach - (E_I - E_U) / 4) < 0.05

# Finite film: nuclei occur only between the two surfaces
z_nodes, z_weights = np.polynomial.legendre.leggauss(60)
r_nodes, r_weights = np.polynomial.legendre.leggauss(240)


def film_half_time(T, thickness):
    rate, speed = nucleation(T), growth(T)
    depth = (z_nodes[:, None] + 1) * thickness / 2

    def excess_amorphous(t):
        radius = (r_nodes[None, :] + 1) * speed * t / 2
        volume = 4 * np.pi / 3 * radius**3
        for distance in (depth, thickness - depth):
            height = np.maximum(radius - distance, 0)
            volume = volume - np.pi * height**2 * (3 * radius - height) / 3
        expected = rate * t / 2 * (volume @ r_weights)
        return 0.5 * np.sum(z_weights * np.exp(-expected)) - 0.5

    guess = half_formula(T)
    return brentq(excess_amorphous, 0.5 * guess, 30 * guess)


def film_energy(thickness):
    return slope(film_half_time(690.0, thickness),
                 film_half_time(710.0, thickness), 690.0, 710.0)


assert abs(film_half_time(T_REF, 1e6) / half - 1) < 2e-3
THIN = 20.0
energy_thin = film_energy(THIN)
assert abs(energy_thin - (E_I + 2 * E_U) / 3) < 0.01
film_half = film_half_time(T_REF, THICKNESS)
energy_film = film_energy(THICKNESS)

# Incubation: assumed delay, thermally activated like growth
DELAY_REF = 20.0


def delayed_half(T):
    return half_formula(T) + DELAY_REF * growth(T_REF) / growth(T)


energy_delay = slope(delayed_half(690.0), delayed_half(710.0), 690.0, 710.0)

# Nonzero starting radius
START_RADIUS = 1.0
scaled = 3 * U_REF * np.log(2) / (np.pi * I_REF)
half_radius = ((scaled + START_RADIUS**4)**0.25 - START_RADIUS) / U_REF

# Heating ramp from 500 K: hold time still needed at T_REF
RAMP = 10.0
ramp_time = (T_REF - 500.0) / RAMP


def ramp_excess(hold):
    t = np.linspace(0, ramp_time + hold, 6001)
    T = np.minimum(500.0 + RAMP * t, T_REF)
    distance = cumulative_trapezoid(growth(T), t, initial=0)
    integrand = nucleation(T) * (distance[-1] - distance)**3
    return 4 * np.pi / 3 * trapezoid(integrand, t) - np.log(2)


hold_half = brentq(ramp_excess, 0.5 * half, 1.5 * half)

# Reverse jumps multiply growth by 1 - exp(-driving energy/kT)
DRIVING = 0.1


def reverse_half(T):
    return half_formula(T) * (1 - np.exp(-DRIVING * beta(T)))**(-0.75)


energy_reverse = slope(reverse_half(690.0), reverse_half(710.0), 690.0, 710.0)

# Extrapolation from T_REF to 600 K with the right and wrong energies
T_LOW = 600.0
difference = beta(T_LOW) - beta(T_REF)
low_right = tau_formula(T_LOW)
low_growth = tau * np.exp(E_U * difference)
low_nucleation = tau * np.exp(E_I * difference)
assert low_growth < low_right < low_nucleation

print("INPUTS (rough Ge regime)")
print(f"E_I = {E_I:.2f} eV, E_u = {E_U:.2f} eV")
print(f"I at {T_REF:.0f} K = {I_REF * 1e21:.2e} cm^-3 s^-1")
print(f"u at {T_REF:.0f} K = {U_REF:.2f} nm/s")
print(f"film thickness = {THICKNESS:.0f} nm")
print("MAIN RESULTS (FILM MUCH THICKER THAN GRAINS)")
print(f"E_I/4 = {E_I / 4:.3f} eV, 3E_u/4 = {3 * E_U / 4:.3f} eV")
print(f"(E_I+3E_u)/4 = {E_TIME:.3f} eV")
print(f"tau at {T_REF:.0f} K = {tau:.1f} s")
print(f"half time at {T_REF:.0f} K = {half:.1f} s")
print(f"u*tau at {T_REF:.0f} K = {U_REF * tau:.1f} nm")
print(f"grain density = {density * 1e21:.3e} cm^-3")
print(f"equivalent grain diameter = {(6 / (np.pi * density))**(1/3):.1f} nm")
print("HEATING FROM 700 K TO 720 K: FACTORS")
print(f"I rises by {nucleation(720.0) / I_REF:.3f}")
print(f"u rises by {growth(720.0) / U_REF:.3f}")
print(f"tau falls by {tau / tau_formula(720.0):.3f}")
print("TIME TO 63.2 % AT 600 K, FROM 700 K, FILM MUCH THICKER THAN GRAINS")
print(f"correct energy: {low_right:.3e} s = {low_right / 3600:.1f} h")
print(f"growth energy alone: {low_growth:.3e} s")
print(f"nucleation energy alone: {low_nucleation:.3e} s")
print("SIMULATION")
for t, a, b in zip(check_times, fraction_sim, fraction_formula):
    print(f"t = {t:.0f} s: fraction {a:.3f}, formula {b:.3f}")
print(f"grain density, simulated = {density_sim * 1e21:.3e} cm^-3")
print(f"temperatures: {T_COLD:.0f} K and {T_HOT:.0f} K")
print(f"half times: {cold:.1f} s and {hot:.2f} s")
print(f"energy, both heated = {energy_sim:.3f} eV")
print(f"energy, only nucleation heated = {part_nucleation:.3f} eV")
print(f"energy, only growth heated = {part_growth:.3f} eV")
print(f"energy, fixed nuclei = {energy_fixed:.3f} eV")
print("NEGLECTED EFFECTS (half time at 700 K)")
print(f"finite film: {film_half:.1f} s, energy {energy_film:.3f} eV")
print(f"{THIN:.0f} nm film: energy {energy_thin:.3f} eV")
print(f"(E_I+2E_u)/3 = {(E_I + 2 * E_U) / 3:.3f} eV")
print(f"assumed delay {DELAY_REF:.0f} s: total {delayed_half(T_REF):.1f} s")
print(f"energy with delay = {energy_delay:.3f} eV")
print(f"start radius {START_RADIUS:.0f} nm: {half_radius:.1f} s")
print(f"ramp {RAMP:.0f} K/s from 500 K: hold {hold_half:.1f} s")
print(f"reverse jumps, driving energy {DRIVING:.2f} eV:")
print(f"energy with reverse jumps = {energy_reverse:.3f} eV")
print("IF A CRYSTALLINE SEED WERE PRESENT")
print(f"assumed front speed at 700 K = {FRONT_REF:.1f} nm/s")
for T in (650.0, 700.0, 750.0):
    print(f"front reach in tau at {T:.0f} K = "
          f"{front_speed(T) * tau_formula(T):.0f} nm")
print(f"(E_I-E_u)/4 = {(E_I - E_U) / 4:.3f} eV")
print(f"reach energy from simulated times = {energy_reach:.3f} eV")
print("checks complete")
```

Printed output:

```
INPUTS (rough Ge regime)
E_I = 4.20 eV, E_u = 2.20 eV
I at 700 K = 1.00e+12 cm^-3 s^-1
u at 700 K = 1.00 nm/s
film thickness = 1000 nm
MAIN RESULTS (FILM MUCH THICKER THAN GRAINS)
E_I/4 = 1.050 eV, 3E_u/4 = 1.650 eV
(E_I+3E_u)/4 = 2.700 eV
tau at 700 K = 175.8 s
half time at 700 K = 160.4 s
u*tau at 700 K = 175.8 nm
grain density = 1.593e+14 cm^-3
equivalent grain diameter = 228.9 nm
HEATING FROM 700 K TO 720 K: FACTORS
I rises by 6.918
u rises by 2.754
tau falls by 3.467
TIME TO 63.2 % AT 600 K, FROM 700 K, FILM MUCH THICKER THAN GRAINS
correct energy: 3.054e+05 s = 84.8 h
growth energy alone: 7.671e+04 s
nucleation energy alone: 1.927e+07 s
SIMULATION
t = 100 s: fraction 0.104, formula 0.099
t = 150 s: fraction 0.425, formula 0.411
t = 200 s: fraction 0.808, formula 0.813
grain density, simulated = 1.597e+14 cm^-3
temperatures: 670 K and 730 K
half times: 1174.4 s and 25.49 s
energy, both heated = 2.691 eV
energy, only nucleation heated = 1.049 eV
energy, only growth heated = 1.649 eV
energy, fixed nuclei = 2.192 eV
NEGLECTED EFFECTS (half time at 700 K)
finite film: 162.6 s, energy 2.707 eV
20 nm film: energy 2.866 eV
(E_I+2E_u)/3 = 2.867 eV
assumed delay 20 s: total 180.4 s
energy with delay = 2.645 eV
start radius 1 nm: 159.4 s
ramp 10 K/s from 500 K: hold 159.4 s
reverse jumps, driving energy 0.10 eV:
energy with reverse jumps = 2.682 eV
IF A CRYSTALLINE SEED WERE PRESENT
assumed front speed at 700 K = 10.0 nm/s
front reach in tau at 650 K = 3326 nm
front reach in tau at 700 K = 1758 nm
front reach in tau at 750 K = 1012 nm
(E_I-E_u)/4 = 0.500 eV
reach energy from simulated times = 0.491 eV
checks complete
```
